# Why a Large Interface-Trap Density Barely Changes the Conductance Peak: a program that tests the result

```python
# RESULT UNDER TEST: the raw loss Gm/omega of a MOS capacitor obeys
#   Gm/omega <= Cox^2 / (2 (Cox + CD))
# for any passive trap response, so it stops tracking the trap density Dit
# when the trap capacitance Cit = e^2 Dit greatly exceeds Cox.
# Symbols: Cox oxide, CD depletion, Cit trap capacitance (uF/cm2);
# A = Cox + CD; x = omega*tau; tau = capture time 1/(c n_s);
# F(x) = trap response normalised to F(0) = 1; Cm = measured complex
# capacitance, whose negative imaginary part is Gm/omega;
# Cs = CD + Cit F = complex capacitance behind the oxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint
from scipy.optimize import minimize_scalar

e, kB, hbar, m0, eps0 = const.e, const.k, const.hbar, const.m_e, const.epsilon_0
a0 = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
TO_UF = 100.0          # F/m2 -> uF/cm2


def continuum(x):
    return np.log1p(1j * x) / (1j * x)


def single(x):
    return 1 / (1 + 1j * x)


def measured(x, cox, cd, cit, response=continuum):
    return 1 / (1 / cox + 1 / (cd + cit * response(x)))


def find_peak(func):
    """Position and height of the maximum of func(x) over many decades."""
    grid = np.linspace(-5, 35, 1601)
    i = int(np.argmax(func(np.exp(grid))))
    best = minimize_scalar(lambda s: -func(np.exp(s)), method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]),
                           options={"xatol": 1e-9})
    return float(np.exp(best.x)), float(-best.fun)


def raw_peak(cox, cd, cit, response=continuum):
    return find_peak(lambda x: -measured(x, cox, cd, cit, response).imag)


def simulate(cox, cd, cit, x, drive=0.05):
    """Nonlinear trap kinetics under a gate sinusoid; voltages in kT/e,
    time in tau. Returns complex Cm and surface/gate voltage ratio."""
    du = 0.5
    u = np.arange(-12, 12 + du / 2, du)        # (E - E_F)/kT
    f0, emission = 1 / (1 + np.exp(u)), np.exp(u)

    def surface(t, total):
        return (cox * drive * np.cos(x * t) - cit * du * total) / (cox + cd)

    def rate(t, d):                            # d = change of occupation
        growth = np.expm1(surface(t, d.sum()))
        return growth * (1 - f0) - (1 + growth + emission) * d

    period = 2 * np.pi / x
    start = int(np.ceil(12 / period)) * period
    t = start + period * np.arange(400) / 400
    sol = odeint(rate, np.zeros_like(u), np.concatenate(([0.0], t)),
                 tfirst=True, rtol=1e-8, atol=1e-11, mxstep=200000)[1:]
    psi = surface(t, sol.sum(axis=1))
    gate_charge = cox * (drive * np.cos(x * t) - psi)
    ref = 2 * np.exp(-1j * x * t) / drive
    return np.mean(gate_charge * ref), np.mean(psi * ref)


# ---------- example: rough values, Al2O3 on n-In0.53Ga0.47As ----------
T, t_ox, k_ox, k_s = 300.0, 8e-9, 8.5, 13.9
doping, depth, gap = 1e23, 0.30, 0.75          # m^-3, eV, eV
m_n, m_h, sigma = 0.043, 0.46, 1e-19           # masses in m0, m^2


def band_density(mass, temp):
    return 2 * (mass * m0 * kB * temp / (2 * np.pi * hbar**2)) ** 1.5


def speed(mass, temp):
    return np.sqrt(8 * kB * temp / (np.pi * mass * m0))


def capture_time(temp):
    n_s = band_density(m_n, temp) * np.exp(-depth * e / (kB * temp))
    return 1 / (sigma * speed(m_n, temp) * n_s)


kT = kB * T / e
bulk = kT * np.log(band_density(m_n, T) / doping)
bending = depth - bulk
cox = k_ox * eps0 / t_ox * TO_UF
cd = np.sqrt(e * k_s * eps0 * doping / (2 * (bending - kT))) * TO_UF
A = cox + cd
ceiling = cox**2 / (2 * A)
tau = capture_time(T)
densities = [5e11, 5e12, 5e13, 1e14]           # cm^-2 eV^-1


def trap_cap(d):
    return e * d * 1e4 * TO_UF


cit = trap_cap(5e13)
x_true, g_true = find_peak(lambda x: -continuum(x).imag)
x_raw, p_raw = raw_peak(cox, cd, cit)

# ---------- tests ----------
# kinetics + circuit, and power balance, from the time-domain simulation
sim_error = 0.0
for c, x in [(cit, x_true), (cit, x_raw), (trap_cap(5e12), x_true)]:
    cm_sim, ratio = simulate(cox, cd, c, x)
    cm = measured(x, cox, cd, c)
    sim_error = max(sim_error, abs(cm_sim.imag / cm.imag - 1))
    assert abs(cm_sim - cm) < 1e-3 * abs(cm)
    assert abs(cm_sim.imag / cm.imag - 1) < 3e-3
    balance = -c * continuum(x).imag * abs(ratio) ** 2
    assert abs(balance / -cm_sim.imag - 1) < 3e-3

# ceiling, tried on random networks of series R-C trap branches
rng = np.random.default_rng(4)
omega = np.logspace(-5, 9, 2500)
highest = 0.0
for _ in range(300):
    n = rng.integers(1, 7)
    caps, taus = 10 ** rng.uniform(-2, 4, n), 10 ** rng.uniform(-3, 3, n)
    Y = 1j * omega * cd
    for c, tt in zip(caps, taus):
        Y = Y + 1 / (tt / c + 1 / (1j * omega * c))
    Y_gate = 1 / (1 / (1j * omega * cox) + 1 / Y)
    highest = max(highest, np.max(Y_gate.real / omega) / ceiling)
assert 0.99 < highest <= 1 + 1e-9

# single time constant: height, position, and survival of Cit/tau only
for s in (0.1, 3.0, 100.0):
    c = s * A
    xp, p = raw_peak(cox, cd, c, single)
    assert abs(p / (cox**2 * c / (2 * A * (A + c))) - 1) < 1e-8
    assert abs(xp / (1 + s) - 1) < 1e-5
    w = np.logspace(-5, 6, 3000)
    gap_cm = np.max(abs(measured(w, cox, cd, c, single)
                        - measured(2 * w, cox, cd, 2 * c, single)))
    assert gap_cm <= cox**2 * c / ((A + c) * (A + 2 * c)) * (1 + 1e-6)

# continuum: phase-limited bound, reached logarithmically
for s in (cit / A, 1e3, 1e6):
    xp, p = raw_peak(cox, cd, s * A)
    r = continuum(xp).real / -continuum(xp).imag
    limit = 1 / (r + np.sqrt(1 + r * r))
    assert p / ceiling <= limit * (1 + 1e-10)
r_log = np.pi / (2 * np.log(xp))
assert abs(p / ceiling * (r_log + np.sqrt(1 + r_log**2)) - 1) < 1e-3


# logarithmic sensitivity of the raw peak
def sensitivity(c, x):
    z = c * continuum(x)
    return (A**2 - abs(z) ** 2) / abs(A + z) ** 2


for d in densities:
    c, h = trap_cap(d), 1e-3
    slope = np.log(raw_peak(cox, cd, c * np.exp(h))[1]
                   / raw_peak(cox, cd, c * np.exp(-h))[1]) / (2 * h)
    assert abs(slope - sensitivity(c, raw_peak(cox, cd, c)[0])) < 1e-4

# turnover at fixed frequency and the pair of densities with one reading
F_true = continuum(x_true)
turn = A / abs(F_true)
found = minimize_scalar(lambda s: measured(x_true, cox, cd, np.exp(s)).imag,
                        bounds=(-5, 6), method="bounded",
                        options={"xatol": 1e-9})
assert abs(np.exp(found.x) / turn - 1) < 1e-5
twin = turn**2 / cit
fixed_loss = -measured(x_true, cox, cd, cit).imag
assert abs(-measured(x_true, cox, cd, twin).imag / fixed_loss - 1) < 1e-9
far = 1e5 * A
assert abs(-measured(x_true, cox, cd, far).imag * far * abs(F_true) ** 2
           / (cox**2 * g_true) - 1) < 1e-3


# inversion and its error gains
def invert(cm, c_assumed):
    return c_assumed * cm / (c_assumed - cm)


def extracted_peak(c, factor):
    return find_peak(lambda x: -invert(measured(x, cox, cd, c),
                                       cox * factor).imag)[1]


cm0 = measured(x_true, cox, cd, cit)
cs0 = cd + cit * F_true
assert abs(invert(cm0, cox) / cs0 - 1) < 1e-10
step = 1e-6 * cox
for direction in (1, -1j):
    num = (invert(cm0 + step * direction, cox)
           - invert(cm0 - step * direction, cox)) / (2 * step * direction)
    assert abs(num / (1 + cs0 / cox) ** 2 - 1) < 1e-5
num = (invert(cm0, cox + step) - invert(cm0, cox - step)) / (2 * step)
assert abs(num / -(cs0 / cox) ** 2 - 1) < 1e-5
true_loss = cit * g_true
err_C = -invert(cm0 + 0.01 * cm0.real, cox).imag / true_loss - 1
err_G = -invert(cm0 + 0.01j * cm0.imag, cox).imag / true_loss - 1
assert abs(err_G) < 0.011 < abs(err_C)

# the same capacitance ratio from atomic units
D_au = 5e13 * 1e4 * a0**2 * hartree_eV
assert abs(4 * np.pi * (t_ox / a0) * D_au / k_ox / (cit / cox) - 1) < 1e-6

# ---------- sizes of neglected effects ----------
z, wt = np.polynomial.hermite_e.hermegauss(40)
wt = wt / wt.sum()


def fluctuating(x):                            # rms potential 2 kT/e
    return sum(wi * continuum(x * np.exp(2 * zi)) for zi, wi in zip(z, wt))


u = np.arange(-40, 40.05, 0.1)
f_eq = 1 / (1 + np.exp(u))
weight = 0.1 * f_eq * (1 - f_eq) * np.exp(-u * kT / 0.1)


def sloping(x):                                # Dit ~ exp(-E / 0.1 eV)
    return np.sum(weight / (1 + 1j * np.multiply.outer(x, f_eq)), axis=-1)


p_fluct = raw_peak(cox, cd, cit, fluctuating)[1]
g_fluct = find_peak(lambda x: -fluctuating(x).imag)[1]
p_slope = raw_peak(cox, cd, cit, sloping)[1]
assert max(p_fluct, p_slope) < ceiling

barrier, m_ox = 2.2, 0.23                      # eV, m0 (rough)
charge = e * 5e17 * bending + np.sqrt(2 * e * k_s * eps0 * doping * bending)
field = charge / (k_ox * eps0)                 # V/m, change from flat band
assert field * t_ox > barrier                  # triangular barrier applies
B = 4 * np.sqrt(2 * m_ox * m0) * (barrier * e) ** 1.5 / (3 * hbar * e)
J = (e**3 * field**2 / (8 * np.pi * const.h * barrier * e * m_ox)
     * np.exp(-B / field))
leak = J * (2 + B / field) / (field * t_ox) / (2 * np.pi * 1e3) * TO_UF
assert leak < 0.01 * p_raw
decay = 2 * np.sqrt(2 * m_ox * m0 * barrier * e) / hbar
border = 5e19 * np.log(1e3) / decay * 100      # cm^-2 eV^-1
R_area = 20 * np.pi * (50e-6) ** 2             # 20 ohm, 100 um dot
w_MHz = 2 * np.pi * 1e6
c_MHz = abs(measured(w_MHz * tau, cox, cd, cit)) / TO_UF
series = w_MHz * R_area * c_MHz**2 * TO_UF
holes = (band_density(m_h, T) * np.exp(-(gap - depth) / kT) * speed(m_h, T)
         * sigma * tau)
degenerate = kT * doping / (np.sqrt(8) * band_density(m_n, T))

# ---------- printed numbers ----------
print(f"Inputs: T={T:.0f} K, oxide {t_ox*1e9:.0f} nm, k_ox={k_ox}, k_s={k_s}")
print(f"Doping {doping/1e6:.0e} cm^-3, Ec-EF at surface {depth:.2f} eV")
print(f"Masses e {m_n}, h {m_h} m0; gap {gap} eV; sigma {sigma*1e4:.0e} cm2")
print(f"Band bending {bending:.3f} eV; kT {kT:.5f} eV")
print(f"Cox = {cox:.3f} uF/cm2, CD = {cd:.3f} uF/cm2, A = {A:.3f} uF/cm2")
print(f"Ceiling of Gm/omega = {ceiling:.4f} uF/cm2")
print(f"  same in atomic units = {ceiling/TO_UF*a0/(4*np.pi*eps0):.3e}")
print(f"Capture time tau = {tau*1e6:.2f} us")
print(f"True trap loss peak: {g_true:.4f} Cit at omega*tau = {x_true:.3f}")
print(f"True peak frequency = {x_true/(2*np.pi*tau)/1e3:.1f} kHz")
print("Dit(cm^-2eV^-1) Cit(uF/cm2) Cit/Cox true peak, raw peak(uF/cm2)")
for d in densities:
    c = trap_cap(d)
    print(f"  {d:.0e}  {c:.3f}  {c/cox:.3f}  {c*g_true:.4f}"
          f"  {raw_peak(cox, cd, c)[1]:.4f}")
print("Dit, apparent Dit(cm^-2eV^-1), raw peak(kHz), dln(peak)/dln(Dit)")
for d in densities:
    c = trap_cap(d)
    xp, p = raw_peak(cox, cd, c)
    print(f"  {d:.0e}  {p/g_true/trap_cap(1.0):.2e}"
          f"  {xp/(2*np.pi*tau)/1e3:.1f}  {sensitivity(c, xp):.3f}")
print("Dit(cm^-2eV^-1), error of extracted peak for Cox +1% (%)")
for d in densities:
    c = trap_cap(d)
    print(f"  {d:.0e}  {100*(extracted_peak(c, 1.01)/(c*g_true)-1):.2f}")
print("Main case: Dit = 5e13 cm^-2 eV^-1")
print(f"Raw peak / ceiling = {p_raw/ceiling:.3f}")
x2, p2 = raw_peak(cox, cd, 2 * cit)
print(f"Dit and tau both doubled: peak {100*(p2/p_raw-1):+.1f} %,"
      f" frequency {100*(x2/(2*x_raw)-1):+.1f} %")
print(f"|surface/gate ac voltage| at true peak = {abs(cox/(cox+cs0)):.3f}")
print(f"Raw loss at true peak frequency = {fixed_loss:.4f} uF/cm2")
print(f"Turnover Dit there = {turn/trap_cap(1.0):.2e} cm^-2 eV^-1")
print(f"Twin Dit, same reading = {twin/trap_cap(1.0):.2e} cm^-2 eV^-1")
for fac in (1.05, 0.95):
    print(f"Cox {100*(fac-1):+.0f} %: extracted peak"
          f" {100*(extracted_peak(cit, fac)/true_loss-1):+.1f} %")
print(f"Capacitance reading +1 %: extracted loss {100*err_C:+.1f} %")
print(f"Conductance reading +1 %: extracted loss {100*err_G:+.2f} %")
print(f"Simulation vs formula, largest loss error = {100*sim_error:.3f} %")
print(f"Random networks: highest loss / ceiling = {highest:.4f}")
print("Neglected effects, main case (rough inputs)")
print(f"Fluctuation 2kT: true peak {g_fluct:.3f} Cit,"
      f" raw {p_fluct:.4f} uF/cm2")
print(f"Dit slope 0.1 eV per e-fold: raw peak {p_slope:.4f} uF/cm2")
print(f"Border traps (5e19 cm^-3eV^-1, 3 decades) {border:.1e} cm^-2eV^-1")
print(f"Series 20 ohm, 100 um dot, 1 MHz: loss {series:.4f} uF/cm2")
print(f"Oxide field change from flat band = {field/1e8:.2f} MV/cm")
print(f"Tunnelling (2.2 eV, 0.23 m0), 1 kHz: loss {leak:.1e} uF/cm2")
print(f"Hole / electron capture rate = {holes:.3f}")
print(f"Bulk degeneracy shift of EF = {degenerate*1e3:.1f} meV")
print(f"Raw peak frequency at 250 K (CD fixed) ="
      f" {x_raw/(2*np.pi*capture_time(250.0))/1e3:.1f} kHz")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs: T=300 K, oxide 8 nm, k_ox=8.5, k_s=13.9
Doping 1e+17 cm^-3, Ec-EF at surface 0.30 eV
Masses e 0.043, h 0.46 m0; gap 0.75 eV; sigma 1e-15 cm2
Band bending 0.279 eV; kT 0.02585 eV
Cox = 0.941 uF/cm2, CD = 0.197 uF/cm2, A = 1.138 uF/cm2
Ceiling of Gm/omega = 0.3888 uF/cm2
  same in atomic units = 1.849e-03
Capture time tau = 9.44 us
True trap loss peak: 0.4024 Cit at omega*tau = 1.980
True peak frequency = 33.4 kHz
Dit(cm^-2eV^-1) Cit(uF/cm2) Cit/Cox true peak, raw peak(uF/cm2)
  5e+11  0.080  0.085  0.0322  0.0204
  5e+12  0.801  0.852  0.3223  0.1225
  5e+13  8.011  8.515  3.2233  0.2499
  1e+14  16.022  17.031  6.4467  0.2709
Dit, apparent Dit(cm^-2eV^-1), raw peak(kHz), dln(peak)/dln(Dit)
  5e+11  3.17e+11  36.2  0.927
  5e+12  1.90e+12  66.0  0.552
  5e+13  3.88e+12  552.7  0.141
  1e+14  4.20e+12  1233.4  0.096
Dit(cm^-2eV^-1), error of extracted peak for Cox +1% (%)
  5e+11  -0.51
  5e+12  -1.34
  5e+13  -8.98
  1e+14  -16.22
Main case: Dit = 5e13 cm^-2 eV^-1
Raw peak / ceiling = 0.643
Dit and tau both doubled: peak +8.4 %, frequency +11.6 %
|surface/gate ac voltage| at true peak = 0.146
Raw loss at true peak frequency = 0.0683 uF/cm2
Turnover Dit there = 1.03e+13 cm^-2 eV^-1
Twin Dit, same reading = 2.14e+12 cm^-2 eV^-1
Cox +5 %: extracted peak -32.5 %
Cox -5 %: extracted peak +100.4 %
Capacitance reading +1 %: extracted loss +11.2 %
Conductance reading +1 %: extracted loss +0.50 %
Simulation vs formula, largest loss error = 0.007 %
Random networks: highest loss / ceiling = 0.9999
Neglected effects, main case (rough inputs)
Fluctuation 2kT: true peak 0.237 Cit, raw 0.1892 uF/cm2
Dit slope 0.1 eV per e-fold: raw peak 0.2874 uF/cm2
Border traps (5e19 cm^-3eV^-1, 3 decades) 4.7e+12 cm^-2eV^-1
Series 20 ohm, 100 um dot, 1 MHz: loss 0.0019 uF/cm2
Oxide field change from flat band = 3.11 MV/cm
Tunnelling (2.2 eV, 0.23 m0), 1 kHz: loss 8.2e-05 uF/cm2
Hole / electron capture rate = 0.032
Bulk degeneracy shift of EF = 4.1 meV
Raw peak frequency at 250 K (CD fixed) = 37.7 kHz
ALL CHECKS PASSED
```
